# Why entropy production bounds the Nernst but not the Seebeck figure of merit: a program that tests the result

```python
# RESULT UNDER TEST: for current along x, temperature gradient along y and
# magnetic field B along z, the field-odd Nernst coefficient S_xy obeys
#     zT = S_xy^2 T / (rho_xx kappa_yy) <= 1,
# while the field-even Seebeck coefficient has no such bound.
# Definitions: E = rho J + S g,  q = Pi J - kappa g,  g = grad T,
# E electrochemical field, J current density, q heat current density,
# rho resistivity at g = 0, kappa thermal conductivity at J = 0.
# Dissipation (temperature times entropy production) = J.E - q.g/T.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

e, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
rng = np.random.default_rng(4)


def current_controlled(sigma, alpha, beta, kappa0):
    """From J = sigma E - alpha g, q = beta E - kappa0 g to rho, S, Pi, kappa."""
    rho = np.linalg.inv(sigma)
    return rho, rho @ alpha, beta @ rho, kappa0 - beta @ rho @ alpha


# ---------- discrete linearised Boltzmann equation (kT = e = T = 1) ----------
n_ang = 15
ang = 2 * np.pi * np.arange(n_ang) / n_ang
deriv = np.zeros((n_ang, n_ang))
for i in range(n_ang):
    for j in range(n_ang):
        if i != j:
            deriv[i, j] = 0.5 * (-1) ** (i - j) / np.sin((ang[i] - ang[j]) / 2)
assert np.allclose(deriv @ np.sin(ang), np.cos(ang))

momenta, velocities, energies, rotation_rates = [], [], [], []
for band, m1, m2, tilt in ((1, 0.3, 1.5, 0.4), (-1, 0.6, 1.0, -0.7)):
    R = np.array([[np.cos(tilt), -np.sin(tilt)], [np.sin(tilt), np.cos(tilt)]])
    for kinetic in (0.5, 1.5, 2.5, 3.5):
        circle = np.sqrt(2 * kinetic) * np.array([np.cos(ang), np.sin(ang)])
        root_m = np.sqrt([[m1], [m2]])
        momenta.append((R @ (root_m * circle)).T)
        velocities.append(band * (R @ (circle / root_m)).T)
        energies.append(np.full(n_ang, band * (kinetic - 0.5)))
        rotation_rates.append(band / np.sqrt(m1 * m2))  # electron charge -1
k_all, v_all = np.vstack(momenta), np.vstack(velocities)
E_all = np.concatenate(energies)
weight = 1 / (4 * np.cosh(E_all / 2) ** 2)
dist2 = ((k_all[:, None] - k_all[None]) ** 2).sum(axis=2)
rates = 0.1 * np.sqrt(np.outer(weight, weight)) * np.exp(-dist2 / 4)
collision = np.diag(rates.sum(axis=1)) - rates
n_states = len(E_all)
lorentz = np.zeros((n_states, n_states))
for r, rate in enumerate(rotation_rates):
    sl = slice(r * n_ang, (r + 1) * n_ang)
    lorentz[sl, sl] = weight[r * n_ang] * rate * deriv
source = np.hstack([-weight[:, None] * v_all, (weight * E_all)[:, None] * v_all])


def discrete_response(B):
    # the added constant matrix only fixes the conserved particle number
    operator = collision + B * lorentz + np.ones((n_states, n_states)) / n_states
    phi = np.linalg.solve(operator, source)
    return source.T @ phi, phi


def blocks(L):
    return L[:2, :2], L[:2, 2:], L[2:, :2], L[2:, 2:]


reciprocity_error, asymmetry, discrete_max = 0.0, 0.0, 0.0
for B in (0.2, 1.0, 4.0):
    L, phi = discrete_response(B)
    L_rev, _ = discrete_response(-B)
    scale = np.abs(L).max()
    reciprocity_error = max(reciprocity_error, np.abs(L - L_rev.T).max() / scale)
    asymmetry = max(asymmetry, np.abs(L - L.T).max() / scale)
    rho, S, Pi, kappa = current_controlled(*blocks(L))
    S_rev = current_controlled(*blocks(L_rev))[1]
    assert np.allclose(Pi, S_rev.T, atol=1e-9)
    for _ in range(20):
        J, g = rng.normal(size=2), rng.normal(size=2)
        E = rho @ J + S @ g
        q = Pi @ J - kappa @ g
        direct = J @ E - q @ g
        formula = J @ rho @ J + J @ (S - S_rev) @ g + g @ kappa @ g
        state = phi @ np.concatenate([E, -g])
        assert np.isclose(direct, formula, rtol=1e-8)
        assert np.isclose(direct, state @ collision @ state, rtol=1e-8)
        assert direct > 0
    S_odd = (S - S_rev) / 2
    discrete_max = max(discrete_max, S_odd[0, 1] ** 2 / (rho[0, 0] * kappa[1, 1]))
assert reciprocity_error < 1e-9 and asymmetry > 1e-3
assert 0 < discrete_max < 1


# ---------- two-band semimetal in SI units ----------
def orbit_kernel(b, ratio):
    """Diagonal and Hall factors, averaged over three rotated equal valleys.
    b = geometric-mean mobility times field, ratio = in-plane mass ratio."""
    spread = (np.sqrt(ratio) + 1 / np.sqrt(ratio)) / 2
    return spread / (1 + b * b), b / (1 + b * b)


# test of the kernel: follow positive carriers back along their orbits
b_test, ratio_test = 1.5, 10.0
nodes_t, weights_t = np.polynomial.legendre.leggauss(200)
times, dt = 20 * (nodes_t + 1), 20 * weights_t
theta = 2 * np.pi * np.arange(24) / 24
orbit = np.zeros((2, 2))
for turn in (0, np.pi / 3, 2 * np.pi / 3):
    R = np.array([[np.cos(turn), -np.sin(turn)], [np.sin(turn), np.cos(turn)]])
    stretch = np.array([[ratio_test ** 0.25], [ratio_test ** -0.25]])
    now = R @ (stretch * np.array([np.cos(theta), np.sin(theta)]))
    for t, w in zip(times, dt):
        past_angle = theta + b_test * t
        past = R @ (stretch * np.array([np.cos(past_angle), np.sin(past_angle)]))
        orbit += w * np.exp(-t) * 2 * (now @ past.T) / len(theta) / 3
diag_k, hall_k = orbit_kernel(b_test, ratio_test)
assert np.allclose(orbit, [[diag_k, hall_k], [-hall_k, diag_k]], atol=1e-8)


def semimetal(B, T=150.0, lattice=3.0, mass=(0.15, 0.20), mob=(3.0, 1.0),
              overlap=0.020, ratio=1.0, gap=None, nodes=200):
    """Electrons then holes. mob in m2/Vs at kinetic energy kT;
    tau ~ energy^(-1/2), which is the acoustic law for parabolic bands only;
    overlap and electron Kane gap in eV; ratio: electrons."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    top = np.sqrt(60.0)
    root = top * (x + 1) / 2
    u, du = root ** 2, top * w * root            # u = kinetic energy / kT
    total_level = overlap * e / (kB * T)
    enclosed, mobility = [], []
    for c in (0, 1):
        if c == 0 and gap is not None:
            G = gap * e / (kB * T)
            u_eff = u * (1 + u / G) / (1 + 2 / G)  # same mass at energy kT
            mass_factor = (1 + 2 * u / G) / (1 + 2 / G)
        else:
            u_eff, mass_factor = u, 1.0
        enclosed.append((2 * mass[c] * m0 * kB * T * u_eff) ** 1.5
                        / (3 * np.pi ** 2 * hbar ** 3))
        mobility.append(mob[c] / np.sqrt(u) / mass_factor)

    def occupation(level):
        return du / (4 * np.cosh((u - level) / 2) ** 2)

    def imbalance(z):
        return np.log((occupation(z) @ enclosed[0])
                      / (occupation(total_level - z) @ enclosed[1]))

    level_e = brentq(imbalance, -20, 20, xtol=1e-13)
    levels = (level_e, total_level - level_e)
    sigma, alpha = np.zeros((2, 2)), np.zeros((2, 2))
    kappa0 = lattice * np.eye(2)
    for c, sign in ((0, -1), (1, 1)):
        r = ratio if c == 0 else 1.0
        geo = mobility[c] / orbit_kernel(0.0, r)[0]  # zero-field mobility kept
        dfac, hfac = orbit_kernel(geo * B, r)
        base = occupation(levels[c]) * e * enclosed[c] * geo
        moments = []
        for n in range(3):
            d = np.sum(base * dfac * (u - levels[c]) ** n)
            h = sign * np.sum(base * hfac * (u - levels[c]) ** n)
            moments.append(np.array([[d, h], [-h, d]]))
        sigma += moments[0]
        alpha += sign * (kB / e) * moments[1]
        kappa0 += (kB / e) ** 2 * T * moments[2]
    tensors = current_controlled(sigma, alpha, T * alpha, kappa0)
    return tensors, occupation(level_e) @ enclosed[0], levels


def merit(tensors, T, axis):
    rho, S, _, kappa = tensors
    return S[0, axis] ** 2 * T / (rho[0, 0] * kappa[axis, axis])


def nernst(B, **options):
    return merit(semimetal(B, **options)[0], options.get("T", 150.0), 1)


T, B = 150.0, 0.5
tensors, density, levels = semimetal(B)
rho, S, Pi, kappa = tensors
zN, zS = merit(tensors, T, 1), merit(tensors, T, 0)
S_reversed = semimetal(-B)[0][1]
assert np.isclose(S_reversed[0, 1], -S[0, 1]) and np.isclose(S_reversed[0, 0], S[0, 0])
n_polylog = 2 * (0.15 * m0 * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5 \
    * float(mp.re(-mp.polylog(1.5, -mp.exp(levels[0]))))
assert np.isclose(density, n_polylog, rtol=1e-7)
quadrature_shift = abs(nernst(B, nodes=400) - zN)
assert quadrature_shift < 1e-7 and 0 < zN < 1

# closed form for equal electrons and holes, from separate adaptive quadrature
for lattice in (0.0, 3.0):
    B_s, mob_s, mass_s = 0.7, 2.0, 0.15
    level = 0.010 * e / (kB * T)

    def moment(n, hall):
        def integrand(u):
            mu = mob_s / np.sqrt(u)
            N = (2 * mass_s * m0 * kB * T * u) ** 1.5 / (3 * np.pi ** 2 * hbar ** 3)
            value = 2 * e * N * mu / (1 + (mu * B_s) ** 2) * (mu * B_s if hall else 1)
            return value * (u - level) ** n / (4 * np.cosh((u - level) / 2) ** 2)
        return quad(integrand, 1e-12, 60, epsabs=0, epsrel=1e-9, limit=300)[0]

    D0, D2, O1 = moment(0, False), moment(2, False), moment(1, True)
    K = lattice / ((kB / e) ** 2 * T)
    closed = O1 ** 2 / (D0 * (D2 + K) + O1 ** 2)
    full = nernst(B_s, mass=(mass_s, mass_s), mob=(mob_s, mob_s), lattice=lattice)
    assert np.isclose(closed, full, rtol=1e-6)

symmetric = dict(mass=(0.15, 0.15), mob=(2.0, 2.0), lattice=0.0)
deficit_20, deficit_200 = 1 - nernst(20.0, **symmetric), 1 - nernst(200.0, **symmetric)
assert abs(deficit_20 / deficit_200 / 100 - 1) < 0.05  # next order in 1/B^2

# random attempts to break the bound, without lattice heat conduction
random_max = 0.0
for _ in range(300):
    trial = nernst(10 ** rng.uniform(-1, 1), lattice=0.0,
                   mass=tuple(10 ** rng.uniform(-1.5, 0, 2)),
                   mob=tuple(10 ** rng.uniform(-1, 1.5, 2)),
                   overlap=rng.uniform(-0.08, 0.08))
    random_max = max(random_max, trial)
assert random_max < 1


# ---------- Seebeck coefficient of a narrow transport line ----------
def narrow_line(width, centre=2.4):
    x = np.linspace(centre - 9 * width, centre + 9 * width, 4001)
    f = np.exp(-((x - centre) / width) ** 2 / 2) / (4 * np.cosh(x / 2) ** 2)
    f *= 1e5 / f.sum()                             # conductivity 1e5 S/m
    m = [np.sum(f * x ** n) for n in range(3)]
    one, unit = np.eye(2), kB / e
    return current_controlled(m[0] * one, unit * m[1] * one,
                              T * unit * m[1] * one, T * unit ** 2 * m[2] * one)


widths = (1.0, 0.3, 0.1)
lines = [narrow_line(w) for w in widths]
line_merits = [merit(t, T, 0) for t in lines]
assert line_merits[0] < line_merits[1] < line_merits[2] and line_merits[2] > 100


# ---------- dissipation, adiabatic resistivity and efficiency ----------
def operate(tensors, axis, fraction):
    """Current = fraction of short-circuit current; gradient -1000 K/m on axis."""
    rho, S, Pi, kappa = tensors
    g = np.zeros(2)
    g[axis] = -1000.0
    J = np.array([-fraction * S[0, axis] * g[axis] / rho[0, 0], 0.0])
    E, q = rho @ J + S @ g, Pi @ J - kappa @ g
    dissipation = J @ E - q @ g / T
    efficiency = -(J @ E) / (q[axis] * 1000.0 / T)  # relative to Carnot
    return dissipation, efficiency


def optimum_checks(tensors, axis, sign):
    z = merit(tensors, T, axis)
    open_circuit = operate(tensors, axis, 0.0)[0]
    least = minimize_scalar(lambda f: operate(tensors, axis, f)[0] / open_circuit,
                            bounds=(-2, 2), method="bounded",
                            options={"xatol": 1e-9}).fun
    best = -minimize_scalar(lambda f: -operate(tensors, axis, f)[1],
                            bounds=(0, 1), method="bounded",
                            options={"xatol": 1e-9}).fun
    root = np.sqrt(1 + sign * z)
    assert np.isclose(best, sign * (root - 1) / (root + 1), rtol=1e-6)
    assert np.isclose(least, 1.0 if sign > 0 else 1 - z, atol=1e-7)
    rho, S, Pi, kappa = tensors
    gradient = Pi[axis, 0] / kappa[axis, axis]     # no heat flow on this axis
    rho_ad = rho[0, 0] + S[0, axis] * gradient
    assert np.isclose(rho_ad / rho[0, 0], 1 + sign * z, rtol=1e-8)
    z_ad = S[0, axis] ** 2 * T / (rho_ad * kappa[axis, axis])
    assert np.isclose(z_ad, z / (1 + sign * z), rtol=1e-8)
    return least, best, rho_ad, z_ad


least_N, best_N, rho_ad_N, z_ad_N = optimum_checks(tensors, 1, -1)
least_S, best_S, rho_ad_S, z_ad_S = optimum_checks(lines[1], 0, 1)

# ---------- worked example and neglected effects ----------
print("Discrete Boltzmann: reciprocity error (relative) %.1e" % reciprocity_error)
print("Discrete Boltzmann: L(B) asymmetry (relative) %.3f" % asymmetry)
print("Discrete Boltzmann: largest odd Nernst zT %.4f" % discrete_max)
print("Random two-band models: largest Nernst zT %.6f" % random_max)
print("Input temperature %.0f K, field %.1f T" % (T, B))
print("Input mobilities e, h: 30000, 10000 cm2/Vs (at energy kT)")
print("Input DOS masses e, h: 0.15, 0.20 m0; overlap 20 meV")
print("Input lattice thermal conductivity 3.0 W/(m K)")
print("Electron = hole density %.3e cm^-3" % (density * 1e-6))
print("Levels above band edges e, h: %.3f, %.3f kT" % levels)
print("Isothermal resistivity rho_xx %.3f microohm m" % (rho[0, 0] * 1e6))
print("Nernst thermopower S_xy %.2f microV/K" % (S[0, 1] * 1e6))
print("Seebeck term S_xx (E = +S grad T) %.2f microV/K" % (S[0, 0] * 1e6))
print("Thermal conductivity kappa_yy %.3f W/(m K)" % kappa[1, 1])
print("Isothermal Nernst zT %.4f" % zN)
print("Longitudinal Seebeck zT, same sample %.4f" % zS)
print("Quadrature shift of Nernst zT, 200 to 400 nodes %.1e" % quadrature_shift)
print("Adiabatic resistivity %.3f microohm m" % (rho_ad_N * 1e6))
print("Adiabatic Nernst zT %.4f" % z_ad_N)
print("Nernst least dissipation / open circuit %.4f" % least_N)
print("Nernst best efficiency / Carnot %.4f" % best_N)
print("Bar 10 mm long, 2 mm thick, 10 K across: open voltage without end effects %.2f mV"
      % (abs(S[0, 1]) * 10 / 0.002 * 0.010 * 1e3))
for field in (0.1, 0.25, 0.5, 1.0, 2.0):
    print("B = %.2f T: Nernst zT %.4f; without lattice heat %.4f"
          % (field, nernst(field), nernst(field, lattice=0.0)))
print("Symmetric bands, no lattice: 1-zT at 20 T %.3e" % deficit_20)
print("Symmetric bands, no lattice: 1-zT at 200 T %.3e" % deficit_200)
for w, z in zip(widths, line_merits):
    print("Seebeck line at 2.4 kT, width %.1f kT: zT %.2f" % (w, z))
print("Seebeck line 0.3 kT: least dissipation / open circuit %.4f" % least_S)
print("Seebeck line 0.3 kT: best efficiency / Carnot %.4f" % best_S)
print("Seebeck line 0.3 kT: adiabatic zT %.4f" % z_ad_S)
for r in (10.0, 100.0):
    print("Neglected: electron mass ratio %.0f in three rotated valleys gives Nernst zT %.4f"
          % (r, nernst(B, ratio=r)))
print("Neglected: Kane gap 15 meV for electrons (same tau law, no partner band) gives Nernst zT %.4f"
      % nernst(B, gap=0.015))
for mc in (0.15, 0.02):
    print("Neglected: Landau spacing / kT for cyclotron mass %.2f m0: %.3f"
          % (mc, hbar * e * B / (mc * m0 * kB * T)))
for T_use in (145.0, 155.0, 300.0):
    f = (T / T_use) ** 1.5
    print("At %.0f K (mobility T^-1.5, lattice T^-1): Nernst zT %.4f"
          % (T_use, nernst(B, T=T_use, mob=(3 * f, f), lattice=3 * T / T_use)))
diffusion = 2 * 3.0 * 1.0 / (3.0 + 1.0) * kB * T / e
print("Zero-field pair diffusion length, nondegenerate estimate, assumed 1 ns lifetime: %.2f micron"
      % (np.sqrt(diffusion * 1e-9) * 1e6))
print("all tests passed")
```

Printed output:

```
Discrete Boltzmann: reciprocity error (relative) 4.3e-16
Discrete Boltzmann: L(B) asymmetry (relative) 0.969
Discrete Boltzmann: largest odd Nernst zT 0.6953
Random two-band models: largest Nernst zT 0.999900
Input temperature 150 K, field 0.5 T
Input mobilities e, h: 30000, 10000 cm2/Vs (at energy kT)
Input DOS masses e, h: 0.15, 0.20 m0; overlap 20 meV
Input lattice thermal conductivity 3.0 W/(m K)
Electron = hole density 8.602e+17 cm^-3
Levels above band edges e, h: 1.089, 0.458 kT
Isothermal resistivity rho_xx 3.931 microohm m
Nernst thermopower S_xy 71.69 microV/K
Seebeck term S_xx (E = +S grad T) -74.28 microV/K
Thermal conductivity kappa_yy 4.761 W/(m K)
Isothermal Nernst zT 0.0412
Longitudinal Seebeck zT, same sample 0.0442
Quadrature shift of Nernst zT, 200 to 400 nodes 5.7e-16
Adiabatic resistivity 3.769 microohm m
Adiabatic Nernst zT 0.0430
Nernst least dissipation / open circuit 0.9588
Nernst best efficiency / Carnot 0.0105
Bar 10 mm long, 2 mm thick, 10 K across: open voltage without end effects 3.58 mV
B = 0.10 T: Nernst zT 0.0013; without lattice heat 0.0034
B = 0.25 T: Nernst zT 0.0097; without lattice heat 0.0252
B = 0.50 T: Nernst zT 0.0412; without lattice heat 0.1114
B = 1.00 T: Nernst zT 0.1259; without lattice heat 0.3581
B = 2.00 T: Nernst zT 0.2323; without lattice heat 0.6864
Symmetric bands, no lattice: 1-zT at 20 T 3.525e-03
Symmetric bands, no lattice: 1-zT at 200 T 3.539e-05
Seebeck line at 2.4 kT, width 1.0 kT: zT 3.88
Seebeck line at 2.4 kT, width 0.3 kT: zT 61.04
Seebeck line at 2.4 kT, width 0.1 kT: zT 572.90
Seebeck line 0.3 kT: least dissipation / open circuit 1.0000
Seebeck line 0.3 kT: best efficiency / Carnot 0.7747
Seebeck line 0.3 kT: adiabatic zT 0.9839
Neglected: electron mass ratio 10 in three rotated valleys gives Nernst zT 0.0117
Neglected: electron mass ratio 100 in three rotated valleys gives Nernst zT 0.0041
Neglected: Kane gap 15 meV for electrons (same tau law, no partner band) gives Nernst zT 0.0191
Neglected: Landau spacing / kT for cyclotron mass 0.15 m0: 0.030
Neglected: Landau spacing / kT for cyclotron mass 0.02 m0: 0.224
At 145 K (mobility T^-1.5, lattice T^-1): Nernst zT 0.0431
At 155 K (mobility T^-1.5, lattice T^-1): Nernst zT 0.0393
At 300 K (mobility T^-1.5, lattice T^-1): Nernst zT 0.0105
Zero-field pair diffusion length, nondegenerate estimate, assumed 1 ns lifetime: 4.40 micron
all tests passed
```
